# The Davydov distribution of hot carriers and its Druyvesteyn limit: a numerical check

```python
"""
Result under test: carriers with constant mean free path l, heated by a force F
and cooled by acoustic phonons, have the Davydov energy distribution
    f0(E) = exp(-E/T) * (1 + E/eps0)**(eps0/T),  eps0 = F^2 l^2 / (6 m u^2),
which for eps0 >> T and fixed E/s tends to the Druyvesteyn form
    exp(-E^2/s^2),  s^2 = 2 T eps0.
m: band mass, u: sound speed, T: lattice temperature as an energy,
Xi: deformation potential, rho: mass density. Atomic units inside the program.
Independent roads: golden-rule sums over final states, and a Monte Carlo
solution of the Boltzmann equation with inelastic phonon collisions.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.special import gamma

HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR_M = pc["Bohr radius"][0]
BOHR_ANG = BOHR_M * 1e10
VEL_CM = pc["atomic unit of velocity"][0] * 100
FIELD_VCM = pc["atomic unit of electric field"][0] / 100
KELVIN = pc["kelvin-hartree relationship"][0]
DENSITY = pc["electron mass"][0] / BOHR_M**3

# Rough typical values for electrons in pure germanium
mass_long, mass_trans = 1.6, 0.08
temperature_K = 77.0
sound_cm = 5.4e5
density_si = 5300.0
deformation_eV = 11.0
optical_eV = 0.037
optical_path_ang = 7000.0
upper_valley_eV = 0.14
carrier_density_cm3 = 1e14
valleys = 4
field_vcm, strong_vcm = 50.0, 200.0

m = (mass_long * mass_trans**2) ** (1 / 3)
T = temperature_K * KELVIN
u = sound_cm / VEL_CM
rho = density_si / DENSITY
Xi = deformation_eV / HARTREE_EV
w_op = optical_eV / HARTREE_EV
l_op = optical_path_ang / BOHR_ANG
path = np.pi * rho * u**2 / (m**2 * Xi**2 * T)
F = field_vcm / FIELD_VCM
F_strong = strong_vcm / FIELD_VCM


def eps0_of(force):
    return (force * path) ** 2 / (6 * m * u**2)


def log_davydov(E, force):
    e0 = eps0_of(force)
    return -E / T + e0 / T * np.log1p(E / e0)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def energy_integral(power, force, lower=0.0):
    """Integral of E**power * f0 from lower to infinity."""
    width = T + np.sqrt(2 * T * eps0_of(force))
    t_max = np.sqrt(40.0)
    t = 0.5 * t_max * (NODES + 1)
    E = lower + width * t**2
    values = E**power * np.exp(log_davydov(E, force)) * 2 * width * t
    return 0.5 * t_max * np.sum(WEIGHTS * values)


def mean_energy(force):
    return energy_integral(1.5, force) / energy_integral(0.5, force)


def drift(force):
    ratio = energy_integral(0.0, force) / energy_integral(0.5, force)
    return force * path / 3 * np.sqrt(2 / m) * ratio


def fraction_above(E, force):
    return energy_integral(0.5, force, E) / energy_integral(0.5, force)


def druyvesteyn_energy(force):
    s = np.sqrt(2 * T * eps0_of(force))
    return s * gamma(1.25) / gamma(0.75)


def druyvesteyn_drift(force):
    s = np.sqrt(2 * T * eps0_of(force))
    return (force * path / 3 * np.sqrt(2 / m) * np.sqrt(np.pi)
            / (gamma(0.75) * np.sqrt(s)))


def golden_rule(E):
    """Total rate, mean energy change per time, half mean square change per
    time, from a sum over final states with a narrow Gaussian for the delta."""
    k = np.sqrt(2 * m * E)
    sigma = E / 40
    span = 1.3 * u * 2 * k + 6 * sigma
    E2 = np.linspace(E - span, E + span, 1500)[:, None]
    dE = E2[1, 0] - E2[0, 0]
    cosines, wc = np.polynomial.legendre.leggauss(200)
    k2 = np.sqrt(2 * m * E2)
    q = np.sqrt(k**2 + k2**2 - 2 * k * k2 * cosines)
    omega = u * q
    bose = 1 / np.expm1(omega / T)
    weight = m * k2 * wc * dE / (2 * np.pi) * Xi**2 * q / (2 * rho * u)

    def delta(y):
        return np.exp(-0.5 * (y / sigma) ** 2) / (sigma * np.sqrt(2 * np.pi))

    absorb = weight * bose * delta(E2 - E - omega)
    emit = weight * (bose + 1) * delta(E2 - E + omega)
    return (np.sum(absorb + emit), np.sum(omega * (absorb - emit)),
            0.5 * np.sum(omega**2 * (absorb + emit)))


def monte_carlo(force, with_optical, cut, seed):
    """Boltzmann equation by random flights; full phonon kinematics and Bose
    occupation. Returns mean energy, drift velocity, fraction above cut."""
    rng = np.random.default_rng(seed)
    number, burn, steps = 2500, 3500, 8000
    ms = m * u
    p_top = np.sqrt(2 * m * 7 * mean_energy(force))
    x_top = 2 * u * (p_top + ms) / T
    b_top = x_top / (1 - np.exp(-x_top))
    total = (p_top + ms) ** 2 * b_top / (m * path * p_top)
    if with_optical:
        total += p_top / (m * l_op)
    p_start = np.sqrt(3 * m * T)
    pz = p_start * (2 * rng.random(number) - 1)
    pt2 = p_start**2 - pz**2
    sum_p2 = sum_pz = above = 0.0
    for step in range(steps):
        r = 1 - rng.random((6, number))
        pz = pz - force * np.log(r[0]) / total
        p2 = pz**2 + pt2
        p = np.sqrt(p2)
        if step >= burn:
            sum_p2 += p2.sum()
            sum_pz += pz.sum()
            above += np.count_nonzero(p2 > 2 * m * cut)
        sign = np.where(r[1] < 0.5, 1.0, -1.0)   # +1 absorption, -1 emission
        q = 2 * (p + ms) * np.sqrt(r[2])
        y = sign * u * q / T
        rate = (p + ms) ** 2 / (m * path * p) * y / np.expm1(y)
        cosa = (ms - 0.5 * sign * q) / p
        hit = (r[3] * total < rate) & (np.abs(cosa) <= 1)
        sina = np.sqrt(np.maximum(1 - cosa**2, 0))
        qz = q * (cosa * pz + sina * np.sqrt(pt2)
                  * np.cos(2 * np.pi * r[4])) / p
        new_pz = np.where(hit, pz + sign * qz, pz)
        new_p2 = np.where(hit, p2 + 2 * ms * sign * q, p2)
        if with_optical:
            left = np.sqrt(np.maximum(p2 - 2 * m * w_op, 0))
            jump = (r[3] * total > total - left / (m * l_op)) & ~hit
            new_pz = np.where(jump, left * (2 * r[5] - 1), new_pz)
            new_p2 = np.where(jump, left**2, new_p2)
        pz = new_pz
        pt2 = np.maximum(new_p2 - pz**2, 0)
    count = number * (steps - burn)
    return sum_p2 / count / (2 * m), sum_pz / count / m, above / count


# Collision coefficients and the local slope, from the golden rule
for energy_eV in (0.01, 0.03):
    E = energy_eV / HARTREE_EV
    v = np.sqrt(2 * E / m)
    rate, change, diffusion = golden_rule(E)
    D_E = 2 * m * u**2 * E * v / path
    expected_change = v / path * (4 * m * u**2 - 2 * m * u**2 * E / T)
    assert abs(rate * path / v - 1) < 0.02
    assert abs(diffusion / D_E - 1) < 0.02
    assert abs(change - expected_change) < 0.02 * D_E / T
    D_F = F**2 * path * v / 3
    slope = -diffusion / T / (diffusion + D_F)
    h = 1e-3 * E
    numeric = (log_davydov(E + h, F) - log_davydov(E - h, F)) / (2 * h)
    assert abs(numeric / slope - 1) < 0.02

# Low-field limit, high-field limit, leading error and return to slope -1/T
F_weak = 0.01 / FIELD_VCM
ohmic = 4 * path / (3 * np.sqrt(2 * np.pi * m * T))
assert abs(drift(F_weak) / F_weak / ohmic - 1) < 1e-3
F_limit = F * np.sqrt(1e4 * T / eps0_of(F))
error_1 = mean_energy(F_limit) / druyvesteyn_energy(F_limit) - 1
error_2 = mean_energy(2 * F_limit) / druyvesteyn_energy(2 * F_limit) - 1
assert abs(error_1) < 0.02 and abs(error_1 / error_2 - 2) < 0.1
assert abs(drift(F_limit) / druyvesteyn_drift(F_limit) - 1) < 0.02
growth = drift(4 * F_limit) / drift(F_limit)
assert abs(growth - 2) < 0.02
s_limit = np.sqrt(2 * T * eps0_of(F_limit))
cubic = (log_davydov(s_limit, F_limit) + 1) * np.sqrt(1e4)
assert abs(cubic / (2 * np.sqrt(2) / 3) - 1) < 0.02
far = 100 * eps0_of(F)
tail_slope = (log_davydov(1.001 * far, F) - log_davydov(0.999 * far, F)) \
    / (0.002 * far) * T
assert abs(tail_slope + 1) < 0.02

# Full Boltzmann solution; tolerances cover sampling noise and the small
# corrections in m u^2/T that the two-term diffusion theory leaves out
cut = 0.03 / HARTREE_EV
cut_strong = 0.08 / HARTREE_EV
mc = monte_carlo(F, False, cut, 1)
mc_strong = monte_carlo(F_strong, False, cut_strong, 2)
for result, force, edge in ((mc, F, cut), (mc_strong, F_strong, cut_strong)):
    assert abs(result[0] / mean_energy(force) - 1) < 0.06
    assert abs(result[1] / drift(force) - 1) < 0.06
    assert abs(result[2] / fraction_above(edge, force) - 1) < 0.12
mc_optical = monte_carlo(F, True, cut, 3)
assert mc_optical[0] < 0.97 * mc[0]

# Anisotropic mass: averages over an ellipsoidal energy surface, field on [100]
c, wc = np.polynomial.legendre.leggauss(20)
phi = np.arange(24) * 2 * np.pi / 24
sn = np.sqrt(1 - c**2)[:, None]
unit = (sn * np.cos(phi), sn * np.sin(phi), c[:, None] + 0 * phi)
masses = (mass_trans, mass_trans, mass_long)
k_sq = sum(mi * n**2 for mi, n in zip(masses, unit))
v_field = (np.sqrt(2 / 3) * unit[0] / np.sqrt(mass_trans)
           + np.sqrt(1 / 3) * unit[2] / np.sqrt(mass_long))
average = wc[:, None] / (2 * len(phi))
loss_factor = np.sum(average * k_sq) / m
heat_factor = np.sum(average * v_field**2) * 3 * m
cond_mass = 3 / (1 / mass_long + 2 / mass_trans)
assert abs(heat_factor * cond_mass / m - 1) < 1e-10
assert abs(loss_factor * 3 * m / (mass_long + 2 * mass_trans) - 1) < 1e-10
eps_factor = heat_factor / loss_factor
F_equiv = F * np.sqrt(eps_factor)
drift_aniso = drift(F_equiv) / F_equiv * F * heat_factor

# Degeneracy, and the anisotropy f1/f0 at the mean energy
n_au = carrier_density_cm3 * (BOHR_M * 100) ** 3
states = (2 * valleys * m**1.5 * np.sqrt(2) / (2 * np.pi**2)
          * energy_integral(0.5, F))
occupancy = n_au / states
E_mean = mean_energy(F)
anisotropy = F * path * E_mean / (T * (E_mean + eps0_of(F)))

eV = HARTREE_EV
print(f"Lattice temperature: {temperature_K:.0f} K = {T*eV:.5f} eV")
print(f"Masses long, trans: {mass_long}, {mass_trans} m_e")
print(f"Density-of-states mass m: {m:.4f} m_e")
print(f"Sound speed u: {sound_cm:.2e} cm/s")
print(f"Mass density: {density_si/1000:.2f} g/cm3")
print(f"Deformation potential: {deformation_eV:.1f} eV")
print(f"Mean free path l: {path*BOHR_ANG:.0f} angstrom")
print(f"m u^2: {m*u**2*eV:.3e} eV")
print(f"Equipartition bound T^2/(8 m u^2): {T**2/(8*m*u**2)*eV:.3f} eV")
print(f"Ohmic mobility: {ohmic*VEL_CM/FIELD_VCM:.0f} cm2/Vs")
for label, force, result, edge in (
        ("Field", F, mc, cut), ("Strong field", F_strong, mc_strong, cut_strong)):
    e0 = eps0_of(force)
    print(f"{label}: {force*FIELD_VCM:.0f} V/cm")
    print(f"  F l: {force*path*eV:.3e} eV")
    print(f"  eps0: {e0*eV:.4f} eV; eps0/T: {e0/T:.2f}")
    print(f"  s: {np.sqrt(2*T*e0)*eV:.4f} eV")
    print(f"  mean E Davydov: {mean_energy(force)*eV:.4f} eV")
    print(f"  mean E Druyvesteyn: {druyvesteyn_energy(force)*eV:.4f} eV")
    print(f"  mean E Monte Carlo: {result[0]*eV:.4f} eV")
    print(f"  drift Davydov: {drift(force)*VEL_CM:.3e} cm/s")
    print(f"  drift Druyvesteyn: {druyvesteyn_drift(force)*VEL_CM:.3e} cm/s")
    print(f"  drift Monte Carlo: {result[1]*VEL_CM:.3e} cm/s")
    print(f"  part above {edge*eV:.2f} eV, Davydov: "
          f"{fraction_above(edge, force):.4f}")
    print(f"  part above {edge*eV:.2f} eV, Monte Carlo: {result[2]:.4f}")
print(f"Mean-energy excess over limit, eps0/T=1e4: {error_1:.5f}")
print(f"Same excess, eps0/T=4e4: {error_2:.5f}")
print(f"Drift ratio for 4x field, eps0/T from 1e4: {growth:.4f}")
print(f"T * log slope at E = 100 eps0: {tail_slope:.4f}")
print(f"Neglected effects at {field_vcm:.0f} V/cm:")
print(f"  f1/f0 at mean energy: {anisotropy:.3f}")
print(f"  optical phonon: {optical_eV} eV, path {optical_path_ang:.0f} angstrom")
print(f"  part above optical energy: {fraction_above(w_op, F):.4f}")
print(f"  mean E with optical emission: {mc_optical[0]*eV:.4f} eV")
print(f"  drift with optical emission: {mc_optical[1]*VEL_CM:.3e} cm/s")
print(f"  optical occupation at 77 K: {1/np.expm1(w_op/T):.4f}")
print(f"  optical occupation at 300 K: {1/np.expm1(w_op/(300*KELVIN)):.4f}")
print(f"  ellipsoid factors heat, loss: {heat_factor:.3f}, {loss_factor:.3f}")
print(f"  ellipsoid mean E: {mean_energy(F_equiv)*eV:.4f} eV")
print(f"  ellipsoid drift: {drift_aniso*VEL_CM:.3e} cm/s")
print(f"  occupancy at E=0, n={carrier_density_cm3:.0e} cm-3: {occupancy:.2e}")
print(f"  part above upper valley {upper_valley_eV} eV: "
      f"{fraction_above(upper_valley_eV/eV, F):.2e}")
print("OK")
```

Printed output:

```
Lattice temperature: 77 K = 0.00664 eV
Masses long, trans: 1.6, 0.08 m_e
Density-of-states mass m: 0.2172 m_e
Sound speed u: 5.40e+05 cm/s
Mass density: 5.30 g/cm3
Deformation potential: 11.0 eV
Mean free path l: 4648 angstrom
m u^2: 3.600e-05 eV
Equipartition bound T^2/(8 m u^2): 0.153 eV
Ohmic mobility: 27313 cm2/Vs
Field: 50 V/cm
  F l: 2.324e-03 eV
  eps0: 0.0250 eV; eps0/T: 3.77
  s: 0.0182 eV
  mean E Davydov: 0.0199 eV
  mean E Druyvesteyn: 0.0135 eV
  mean E Monte Carlo: 0.0200 eV
  drift Davydov: 8.960e+05 cm/s
  drift Druyvesteyn: 1.057e+06 cm/s
  drift Monte Carlo: 8.949e+05 cm/s
  part above 0.03 eV, Davydov: 0.2003
  part above 0.03 eV, Monte Carlo: 0.2044
Strong field: 200 V/cm
  F l: 9.295e-03 eV
  eps0: 0.4000 eV; eps0/T: 60.28
  s: 0.0729 eV
  mean E Davydov: 0.0597 eV
  mean E Druyvesteyn: 0.0539 eV
  mean E Monte Carlo: 0.0595 eV
  drift Davydov: 2.024e+06 cm/s
  drift Druyvesteyn: 2.113e+06 cm/s
  drift Monte Carlo: 2.002e+06 cm/s
  part above 0.08 eV, Davydov: 0.2635
  part above 0.08 eV, Monte Carlo: 0.2619
Mean-energy excess over limit, eps0/T=1e4: 0.00804
Same excess, eps0/T=4e4: 0.00401
Drift ratio for 4x field, eps0/T from 1e4: 2.0051
T * log slope at E = 100 eps0: -0.9901
Neglected effects at 50 V/cm:
  f1/f0 at mean energy: 0.155
  optical phonon: 0.037 eV, path 7000 angstrom
  part above optical energy: 0.1116
  mean E with optical emission: 0.0138 eV
  drift with optical emission: 1.072e+06 cm/s
  optical occupation at 77 K: 0.0038
  optical occupation at 300 K: 0.3141
  ellipsoid factors heat, loss: 1.855, 2.702
  ellipsoid mean E: 0.0177 eV
  ellipsoid drift: 1.770e+06 cm/s
  occupancy at E=0, n=1e+14 cm-3: 1.58e-05
  part above upper valley 0.14 eV: 1.09e-06
OK
```
